# Why thin sealed films decompose laterally but do not begin to layer: a program that tests the result

```python
# RESULT UNDER TEST: a sealed film with neutral surfaces, thinner than half the
# critical Cahn-Hilliard wavelength, has no growing through-thickness mode,
# while lateral modes uniform through the thickness still grow.
# Free energy: integral of f(c) + kappa*|grad c|^2; c = HfO2 fraction.
# f = [W c(1-c) + kT(c ln c + (1-c) ln(1-c))]/v, W = interaction energy,
# v = volume per formula unit. Critical wavenumber kc = sqrt(-f''/(2 kappa)).
# Units: eV, nm, K. Mobility is 1, so only ratios of rates have meaning.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
W, v, kappa = 0.45, 0.040, 0.50
T, c0, L, L_thick = 1273.0, 0.20, 0.80, 2.00


def free_energy(c):
    return (W*c*(1-c) + kB*T*(c*np.log(c) + (1-c)*np.log(1-c))) / v


def slope(c):
    return (W*(1-2*c) + kB*T*np.log(c/(1-c))) / v


def curvature(c, temp=T):
    return (kB*temp/(c*(1-c)) - 2*W) / v


def sealed_laplacian(n, h):
    # Differences between neighbouring cells only: no surface energy or flux.
    grad = np.diff(np.eye(n), axis=0) / h
    return -grad.T @ grad


def periodic_laplacian(n, h):
    one = np.eye(n)
    return (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2*one) / h**2


def layer_stiffness(thickness, n=60, curv=None):
    # Lowest energy curvature among perturbations that conserve the mean.
    curv = curvature(c0) if curv is None else curv
    lap = sealed_laplacian(n, thickness/n)
    return np.linalg.eigvalsh(curv*np.eye(n) - 2*kappa*lap)[1]


def evolve(start, lap, duration):
    fourth = 2*kappa*lap @ lap

    def inside(c):  # protects the logarithms during solver trial steps
        return np.clip(c, 1e-6, 1-1e-6)

    def rhs(t, c):
        return lap @ slope(inside(c)) - fourth @ c

    def jac(t, c):
        return lap*curvature(inside(c))[None, :] - fourth

    sol = solve_ivp(rhs, (0, duration), start, method="BDF", jac=jac,
                    rtol=1e-6, atol=1e-9, t_eval=[duration])
    assert sol.success
    return sol.y[:, -1]


def excess_energy(c, lap, h):
    # Energy per area relative to the uniform film of the same mean.
    return h*np.sum(free_energy(c)-free_energy(c.mean())) - kappa*h*(c@lap@c)


def step_profile(n, thickness, mean, position, width):
    z = (np.arange(n)+0.5)*thickness/n
    p = 0.5*(1-np.tanh((z-position)/width))
    return 0.02 + (mean-0.02)*p/p.mean()


# Curvature from the definition of the free energy.
d = 1e-4
numeric = (free_energy(c0+d)-2*free_energy(c0)+free_energy(c0-d))/d**2
f2 = curvature(c0)
assert abs(numeric/f2-1) < 1e-4 and f2 < 0

kc = np.sqrt(-f2/(2*kappa))
wave_c = 2*np.pi/kc
wave_fast = np.sqrt(2)*wave_c
half = wave_c/2
strict = np.pi*np.sqrt(2*kappa/abs(curvature(0.5)))
assert L < strict < half < L_thick

# Threshold thickness from diagonalization of the discretized energy.
half_numeric = brentq(layer_stiffness, 0.5*half, 2*half)
assert abs(half_numeric/half-1) < 1e-3


def rate(k):
    return -k**2*(f2+2*kappa*k**2)


def first_layer_rate(thickness, n=60):
    lap = sealed_laplacian(n, thickness/n)
    ev, modes = np.linalg.eigh(lap)
    mode = modes[:, -2]
    return mode @ (lap @ (f2*mode-2*kappa*lap @ mode))


rate_fast = f2**2/(8*kappa)
rate_thin = first_layer_rate(L)
rate_thick = first_layer_rate(L_thick)
assert abs(rate_thin/rate(np.pi/L)-1) < 3e-3 and rate_thin < 0
assert abs(rate_thick/rate(np.pi/L_thick)-1) < 3e-3 and rate_thick > 0

# All modes of a wide thin film: those that grow must be uniform in z.
nx, nz, width = 60, 8, 3*wave_fast
lap2 = (np.kron(periodic_laplacian(nx, width/nx), np.eye(nz))
        + np.kron(np.eye(nx), sealed_laplacian(nz, L/nz)))
growth = lap2 @ (f2*np.eye(nx*nz)-2*kappa*lap2)
ev, modes = np.linalg.eigh((growth+growth.T)/2)
growing = ev > 1e-3
n_growing = int(growing.sum())
shapes = modes[:, growing].reshape(nx, nz, n_growing)
assert n_growing == 2*int(width/wave_c)
assert np.max(np.ptp(shapes, axis=1)) < 1e-7
assert abs(ev[-1]/rate_fast-1) < 2e-3

# Nonlinear two-dimensional film: strong initial layering, weak lateral noise.
nx = 40
lap2 = (np.kron(periodic_laplacian(nx, wave_fast/nx), np.eye(nz))
        + np.kron(np.eye(nx), sealed_laplacian(nz, L/nz)))
noise = 0.005*np.random.default_rng(4).standard_normal((nx, nz))
z = (np.arange(nz)+0.5)*L/nz
start = c0 + 0.05*np.cos(np.pi*z/L)[None, :] + noise-noise.mean()
end = evolve(start.ravel(), lap2, 40/rate_fast).reshape(nx, nz)
lateral_0, lateral_1 = np.ptp(start.mean(1)), np.ptp(end.mean(1))
layer_0, layer_1 = np.ptp(start.mean(0)), np.max(np.ptp(end, axis=1))
assert lateral_1 > 0.3 and layer_1 < 1e-4
assert abs(end.mean()-c0) < 1e-6

# Below the strict thickness even strong layering decays.
n = 40
lap = sealed_laplacian(n, L/n)
strong = step_profile(n, L, c0, 0.20, 0.15)
strong_end = evolve(strong, lap, 10/rate_fast)
assert np.ptp(strong) > 0.3 and np.ptp(strong_end) < 1e-5

# Near the spinodal edge, large layering survives although small layering decays.
# This run varies only through the thickness: in a wide film, lateral waves
# longer than about 11 nm break up the layered state.
c_edge = 0.145
half_edge = np.pi*np.sqrt(2*kappa/-curvature(c_edge))
L_edge = 0.95*half_edge
assert layer_stiffness(L_edge, curv=curvature(c_edge)) > 0
n = 60
lap = sealed_laplacian(n, L_edge/n)
edge_end = evolve(step_profile(n, L_edge, c_edge, 0.6, 0.5), lap, 50)
edge_energy = excess_energy(edge_end, lap, L_edge/n)
assert edge_energy < 0 and np.ptp(edge_end) > 0.2

# Surfaces open to a reservoir: chemical potential fixed at both walls.
h = L/n
lap = sealed_laplacian(n, h)
open_lap = lap.copy()
open_lap[0, 0] -= 2/h**2
open_lap[-1, -1] -= 2/h**2
open_ev = np.linalg.eigvals(open_lap @ (f2*np.eye(n)-2*kappa*lap)).real
assert np.sum(open_ev > 1e-3) == 1

# Surface preference: energy g*c per area on one wall forces a profile.
g, n = 0.10, 400
h = L/n
hessian = f2*np.eye(n)-2*kappa*sealed_laplacian(n, h)
system = np.block([[h*hessian, np.ones((n, 1))],
                   [np.ones((1, n)), np.zeros((1, 1))]])
load = np.zeros(n+1)
load[0] = -g
response = np.linalg.solve(system, load)[:n]
forced = g*np.tan(kc*L/2)/(2*kappa*kc)
assert abs((response[-1]-response[0])/forced-1) < 0.01
g_full = g*c0/forced

# Energy of one small layering mode, then its thermal size by equipartition.
stiff = f2+2*kappa*(np.pi/L)**2
z = (np.arange(n)+0.5)*h
ripple = c0+1e-3*np.cos(np.pi*z/L)
energy = excess_energy(ripple, sealed_laplacian(n, h), h)
assert abs(energy/(L*stiff*1e-6/4)-1) < 2e-3
column = L*(wave_fast/2)**2
ripple_rms = np.sqrt(2*kB*T/(column*stiff))

# Misfit stress of an unrelaxed film, with rough elastic parameters.
E_GPa, poisson, misfit = 100.0, 0.25, 0.08
E = E_GPa*1e9*1e-27/const.e
shear = E/(2*(1+poisson))
lame = E*poisson/((1+poisson)*(1-2*poisson))


def strain_energy(x):  # x = normal strain in units of the misfit
    return misfit**2*(lame/2*(x-2)**2+shear*(2+x*x))


elastic = 2*misfit**2*E/(1-poisson)
assert abs(2*minimize_scalar(strain_energy).fun/elastic-1) < 1e-6
spacing = v**(1/3)
# Eyring estimate: diffusivity = kT/(viscosity*spacing).
relax_ratio = shear*spacing/(v*c0*(1-c0)*rate_fast)

# Other sizes: molecular layers, short-range gradient energy, temperature.
two_layers = layer_stiffness(L, n=2)
kappa_nn = W*spacing**2/(6*v)
half_nn = np.pi*np.sqrt(2*kappa_nn/-f2)
T_spinodal = brentq(lambda t: curvature(c0, t), 300, 4000)
T_layer = brentq(lambda t: layer_stiffness(L, curv=curvature(c0, t)), 50, T)
assert two_layers > 0 and T_layer < T < T_spinodal


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Interaction energy W", W, "eV")
show("Volume per formula unit", v, "nm^3")
show("Gradient coefficient kappa", kappa, "eV/nm")
show("Anneal temperature", T, "K")
show("Thermal energy kT", kB*T, "eV")
show("HfO2 fraction", c0)
show("Film thickness", L, "nm")
show("Free-energy curvature f''", f2, "eV/nm^3")
show("Critical wavenumber", kc, "1/nm")
show("Critical wavelength", wave_c, "nm")
show("Half critical wavelength", half, "nm")
show("Half critical wavelength, converted", 10*half, "angstrom")
show("Threshold thickness by diagonalization", half_numeric, "nm")
show("Strict thickness, any amplitude", strict, "nm")
show("Fastest lateral wavelength", wave_fast, "nm")
show("First layering wavenumber", np.pi/L, "1/nm")
show("Gradient cost 2 kappa k^2", 2*kappa*(np.pi/L)**2, "eV/nm^3")
show("Net stiffness of layering", stiff, "eV/nm^3")
show("Layering rate / fastest lateral rate", rate_thin/rate_fast)
show("Thick comparison film", L_thick, "nm")
show("Thick-film layering rate / fastest lateral", rate_thick/rate_fast)
show("Wide test film, lateral period", width, "nm")
show("Growing modes in wide film, all z-uniform", n_growing)
show("2D run: initial layering contrast", layer_0)
show("2D run: final layering contrast", layer_1, digits=2)
show("2D run: initial lateral contrast", lateral_0, digits=2)
show("2D run: final lateral contrast", lateral_1, digits=3)
show("Strong layering, initial contrast", np.ptp(strong), digits=3)
show("Strong layering, final contrast", np.ptp(strong_end), digits=2)
show("Edge case: HfO2 fraction", c_edge)
show("Edge case: half critical wavelength", half_edge, "nm")
show("Edge case: film thickness", L_edge, "nm")
show("Edge case: surviving contrast", np.ptp(edge_end), digits=3)
show("Edge case: energy minus uniform", edge_energy, "eV/nm^2", 3)
show("Open surfaces: growing modes", int(np.sum(open_ev > 1e-3)))
show("Open-surface rate / fastest lateral", open_ev.max()/rate_fast)
show("Surface preference g", g, "eV/nm^2")
show("Contrast forced by g", forced, digits=3)
show("g forcing contrast equal to c0 (linear)", g_full, "eV/nm^2", 3)
show("Thermal layering amplitude, rms (harmonic estimate)", ripple_rms, digits=2)
show("Column volume for that amplitude", column, "nm^3", 3)
show("Molecular spacing", spacing, "nm", 3)
show("Film thickness / molecular spacing", L/spacing, digits=2)
show("Layering stiffness with two layers", two_layers, "eV/nm^3", 3)
show("Nearest-neighbour kappa", kappa_nn, "eV/nm", 3)
show("Half wavelength with that kappa", half_nn, "nm", 3)
show("Rough Young modulus", E_GPa, "GPa")
show("Rough Poisson ratio", poisson)
show("Rough misfit strain per unit fraction", misfit)
show("Unrelaxed elastic addition to f''", elastic, "eV/nm^3", 3)
show("Stress relaxation / decomposition rate", relax_ratio, digits=2)
show("Spinodal temperature at c0", T_spinodal, "K")
show("Small layering can grow in this film below", T_layer, "K", 3)
print("verified")
```

It prints:

```
Interaction energy W: 0.45 eV
Volume per formula unit: 0.04 nm^3
Gradient coefficient kappa: 0.5 eV/nm
Anneal temperature: 1273 K
Thermal energy kT: 0.1097 eV
HfO2 fraction: 0.2
Film thickness: 0.8 nm
Free-energy curvature f'': -5.36 eV/nm^3
Critical wavenumber: 2.315 1/nm
Critical wavelength: 2.714 nm
Half critical wavelength: 1.357 nm
Half critical wavelength, converted: 13.57 angstrom
Threshold thickness by diagonalization: 1.357 nm
Strict thickness, any amplitude: 0.9252 nm
Fastest lateral wavelength: 3.838 nm
First layering wavenumber: 3.927 1/nm
Gradient cost 2 kappa k^2: 15.42 eV/nm^3
Net stiffness of layering: 10.06 eV/nm^3
Layering rate / fastest lateral rate: -21.59
Thick comparison film: 2 nm
Thick-film layering rate / fastest lateral: 0.9937
Wide test film, lateral period: 11.51 nm
Growing modes in wide film, all z-uniform: 8
2D run: initial layering contrast: 0.0983
2D run: final layering contrast: 2.4e-14
2D run: initial lateral contrast: 0.0075
2D run: final lateral contrast: 0.584
Strong layering, initial contrast: 0.651
Strong layering, final contrast: 9.4e-11
Edge case: HfO2 fraction: 0.145
Edge case: half critical wavelength: 5.104 nm
Edge case: film thickness: 4.849 nm
Edge case: surviving contrast: 0.943
Edge case: energy minus uniform: -0.531 eV/nm^2
Open surfaces: growing modes: 1
Open-surface rate / fastest lateral: 14.24
Surface preference g: 0.1 eV/nm^2
Contrast forced by g: 0.0574
g forcing contrast equal to c0 (linear): 0.348 eV/nm^2
Thermal layering amplitude, rms (harmonic estimate): 0.086
Column volume for that amplitude: 2.95 nm^3
Molecular spacing: 0.342 nm
Film thickness / molecular spacing: 2.3
Layering stiffness with two layers: 7.14 eV/nm^3
Nearest-neighbour kappa: 0.219 eV/nm
Half wavelength with that kappa: 0.899 nm
Rough Young modulus: 100 GPa
Rough Poisson ratio: 0.25
Rough misfit strain per unit fraction: 0.08
Unrelaxed elastic addition to f'': 10.7 eV/nm^3
Stress relaxation / decomposition rate: 1.9e+03
Spinodal temperature at c0: 1671 K
Small layering can grow in this film below: 526 K
verified
```
